# Steady Occupation of an Oxide Trap Between Channel and Gate

**Q.** An oxide trap can take an electron from the channel or from the gate. Under bias these have different Fermi levels. Which one sets its occupation?

**A.** In general, neither does alone. Count transitions first. Let the trap be either empty or occupied by one electron, with a second electron excluded. Let \(p\) be the probability that it is occupied. For reservoir \(r\), where \(r=c\) is the channel and \(r=g\) the gate, let \(c_r\) be the capture rate of an empty trap and \(e_r\) the emission rate of an occupied one. Then

\[
\frac{dp}{dt}=(c_c+c_g)(1-p)-(e_c+e_g)p .
\]

Setting the derivative to zero and collecting the terms in \(p\) gives

\[
p_s=\frac{c_c+c_g}{c_c+e_c+c_g+e_g}. \tag{1}
\]

**Q.** That is bookkeeping. There is no Fermi function in it, and four rates could be anything.

**A.** They are not independent. Capture from a reservoir and emission into it use the same matrix elements. Together with thermal populations inside each charge state, this fixes their ratio.

Let \(a\) label the microstates of the empty trap, with energies \(E_a\), and \(b\) those of the occupied trap, with energies \(E_b\). These labels include vibrations and spin. A reservoir state \(k\) has electron energy \(E_k\). For weak coupling, the golden rule gives the transition strength

\[
w_{ab,k}=\frac{2\pi}{\hbar}|M_{ab,k}|^2\,\delta(E_a+E_k-E_b).
\]

Capture \(a\to b\) needs a filled state \(k\) and has rate \(w_{ab,k}f_r(E_k)\). Emission \(b\to a\) needs an empty one and has rate \(w_{ab,k}[1-f_r(E_k)]\). The strength is the same because the two matrix elements are complex conjugates.

**Q.** The trap distorts when it captures. The starting vibrations for capture and emission are quite different. Why should a common matrix element help?

**A.** Because their populations are related too. Assume that vibrations relax to the lattice temperature \(T\) between electron transfers. The populations within the two charge states are then

\[
P_a=\frac{\exp(-E_a/kT)}{Z_0},\qquad
P_b=\frac{\exp(-E_b/kT)}{Z_1},
\]

where \(Z_0\) and \(Z_1\) are the partition functions. Define, for each reservoir state,

\[
W_c(k)=\sum_{ab}P_a w_{ab,k},\qquad
W_e(k)=\sum_{ab}P_b w_{ab,k}.
\]

The delta function enforces \(E_a=E_b-E_k\), so in every term

\[
P_a=\frac{\exp[-(E_b-E_k)/kT]}{Z_0}
=\frac{Z_1}{Z_0}\exp(E_k/kT)\,P_b .
\]

The factor in front of \(P_b\) does not depend on \(a\) or \(b\) and leaves the sum:

\[
W_c(k)=\frac{Z_1}{Z_0}\exp(E_k/kT)\,W_e(k)
=\exp\!\left(\frac{E_k-E_T}{kT}\right)W_e(k),
\]
\[
E_T=-kT\ln\frac{Z_1}{Z_0}=A_1-A_0 . \tag{2}
\]

Here \(A_j=-kT\ln Z_j\) is the free energy of charge state \(j\). The trap level that matters is thus a free-energy difference. No harmonic approximation has entered.

**Q.** But the captured electron need not have energy \(E_T\). Phonons make up the difference. Why would the reservoir's Fermi function be evaluated there?

**A.** The electron energy cancels before the sum over reservoir states is done. Suppose each reservoir has a Fermi distribution at temperature \(T\),

\[
f_r(E)=\frac{1}{1+\exp[(E-\mu_r)/kT]} .
\]

Then \(f_r/(1-f_r)=\exp[(\mu_r-E)/kT]\), and

\[
\begin{aligned}
c_r&=\sum_{k\in r} f_r(E_k)W_c(k)\\
&=\sum_{k\in r}[1-f_r(E_k)]
\exp\!\left(\frac{\mu_r-E_k}{kT}\right)
\exp\!\left(\frac{E_k-E_T}{kT}\right)W_e(k)\\
&=\exp\!\left(\frac{\mu_r-E_T}{kT}\right)e_r . \tag{3}
\end{aligned}
\]

The density of states and the tunnelling barrier affect both rates, but not their ratio. Now define the total exchange rate \(R_r=c_r+e_r\). From (3),

\[
\frac{c_r}{R_r}=\frac{1}{1+e_r/c_r}
=\frac{1}{1+\exp[(E_T-\mu_r)/kT]}=f_r(E_T).
\]

Writing \(f_r\) for \(f_r(E_T)\) from here on, \(c_r=R_rf_r\) and \(e_r=R_r(1-f_r)\). Inserting these in (1) proves

\[
\boxed{p_s=\frac{R_cf_c+R_gf_g}{R_c+R_g}} . \tag{4}
\]

**Q.** The level moves when the gate bias changes. Does \(E_T\) have one value for the channel and another for the gate?

**A.** No. At a given bias, \(E_T\), \(\mu_c\) and \(\mu_g\) are placed on one electron-energy scale. The bias changes their separations, and it also changes \(R_c\) and \(R_g\). The weights in (4) are therefore not constants of the trap.

**Q.** Does it at least settle to this value, and is it then in equilibrium?

**A.** It settles. Using \(R_r\), the rate equation becomes

\[
\frac{dp}{dt}=R_cf_c+R_gf_g-(R_c+R_g)p
=-(R_c+R_g)(p-p_s),
\]

so at fixed bias

\[
p(t)=p_s+[p(0)-p_s]\exp[-(R_c+R_g)t].
\]

It is generally not in equilibrium. The net electron flow from channel to trap is

\[
J=c_c(1-p_s)-e_cp_s=R_c(f_c-p_s).
\]

Substituting (4),

\[
f_c-p_s=\frac{(R_c+R_g)f_c-R_cf_c-R_gf_g}{R_c+R_g}
=\frac{R_g(f_c-f_g)}{R_c+R_g},
\]
\[
J=\frac{R_cR_g}{R_c+R_g}(f_c-f_g). \tag{5}
\]

The same flow leaves for the gate, because \(p_s\) is constant. A steady occupation can thus carry a steady current.

Three limits follow. If \(\mu_c=\mu_g\), both Fermi functions agree and the weights drop out. If \(R_c\gg R_g\), then \(p_s\to f_c\), and similarly for the gate. If \(\mu_g\ll E_T\ll\mu_c\) on the scale of \(kT\), then \(f_c\to1\), \(f_g\to0\), and

\[
p_s\to\frac{R_c}{R_c+R_g},\qquad
J\to\frac{R_cR_g}{R_c+R_g}. \tag{6}
\]

In this last case the occupation is a contest between filling from the channel and emptying into the gate.

**Q.** You assumed relaxed vibrations. Perhaps that assumption already contains the answer.

**A.** It is a real condition, and it can be removed in a small model. Take harmonic vibrations of 0.050 eV in the empty state and 0.040 eV in the occupied state, displaced by 3.0 in the oscillator length unit of the empty state. The occupied potential minimum is at \(-0.05\) eV and has two spin states. At 300 K, \(kT=0.02585\) eV, and the oscillator partition functions give

\[
E_T=-0.05\ \text{eV}-kT\ln\!\left[
\frac{2\sinh(0.050\ \text{eV}/2kT)}{\sinh(0.040\ \text{eV}/2kT)}\right]
=-0.0751\ \text{eV}.
\]

Set \(\mu_c=0\) and \(\mu_g=-0.20\) eV. Choose coupling strengths, before the vibrational overlaps, of \(\exp(E/0.3\ \text{eV})\) s\(^{-1}\) for the channel above \(-0.05\) eV and zero below, and \(0.6\exp(E/0.5\ \text{eV})\) s\(^{-1}\) for the gate. The time scale is arbitrary. Thermal averaging gives \(R_c=0.2642\) and \(R_g=0.1462\) s\(^{-1}\), so

\[
p_s=\frac{0.2642(0.9480)+0.1462(0.0079)}{0.2642+0.1462}=0.6131 .
\]

A master equation with 40 vibrational levels in each charge state also gives 0.6131 when the vibrational damping rate is \(10^4\) s\(^{-1}\). Its slowest decay rate is 0.4104 s\(^{-1}\), equal to \(R_c+R_g\) to the digits shown, and its electron flow of 0.0885 s\(^{-1}\) agrees with (5). With damping of only 1 s\(^{-1}\), the occupation becomes 0.568. Equation (4) then fails, because the trap still remembers how it was last filled or emptied.

**Q.** Would slow vibrations also spoil ordinary equilibrium?

**A.** No. If both Fermi levels equal \(\mu\), try \(P_a\propto\exp(-E_a/kT)\) and \(P_b\propto\exp[(\mu-E_b)/kT]\), with one common normalization. For each electron transfer,

\[
\frac{P_b[1-f(E_k)]}{P_af(E_k)}
=\exp\!\left(\frac{\mu-E_b+E_a+E_k-\mu}{kT}\right)=1 .
\]

Each transfer balances its reverse, and thermal vibrational transitions balance as well. With both Fermi levels at zero and the same slow damping, the model gives \(p=0.948\), which is \(f_c\).

**Q.** Now give me a transistor. I want to know where the multiphonon barrier enters.

**A.** Use one vibrational coordinate \(x\) and equal stiffness \(K\) in both charge states:

\[
U_0=\tfrac12Kx^2,\qquad U_1=E_0+\tfrac12K(x-d)^2,\qquad
\lambda=\tfrac12Kd^2 .
\]

\(E_0\) is the level without spin entropy and \(\lambda\) is the relaxation energy. For slow, classical vibrations an electron transfers at fixed \(x\), where \(E+U_0=U_1\). Thus \(E=E_0+\lambda-Kdx\). In the empty trap \(x\) is Gaussian with mean zero and variance \(kT/K\), so \(E\) has mean \(E_0+\lambda\) and variance \(K^2d^2(kT/K)=2\lambda kT\). The capture line is \(L(E-E_0)\), where

\[
L(s)=\frac{\exp[-(\lambda-s)^2/(4\lambda kT)]}{\sqrt{4\pi\lambda kT}}
\]

and \(s\) is the electronic energy released. In the occupied trap \(x\) has mean \(d\), which shifts the mean of \(E\) to \(E_0+\lambda-2\lambda=E_0-\lambda\). The emission line is therefore \(L(E_0-E)\). Their ratio is

\[
\frac{L(s)}{L(-s)}
=\exp\!\left[\frac{(\lambda+s)^2-(\lambda-s)^2}{4\lambda kT}\right]
=\exp(s/kT),
\]

as (2) requires. An empty trap can be filled into two spin states, while a given occupied spin state has one way to empty. Let \(\Gamma_r(E)\) be the coupling width per spin. Then

\[
c_r=\frac{2}{\hbar}\int\Gamma_rf_r(E)L(E-E_0)\,dE,\quad
e_r=\frac1\hbar\int\Gamma_r[1-f_r(E)]L(E_0-E)\,dE .
\]

The factor 2 gives \(E_T=E_0-kT\ln2\).

**Q.** And the widths and energies?

**A.** Take 2.2 nm of SiO\(_2\), a trap 1.0 nm from the channel, \(T=300\) K and an oxide field of 5 MV/cm. The oxide band edge lies 3.0 eV above the channel subband floor at one interface and 3.1 eV above the gate Fermi level at the other. The trap's \(E_0\) is 2.9 eV below the local oxide band edge, and \(\lambda=2.0\) eV.

Neglecting depletion charge, the field corresponds to \(1.08\times10^{13}\) electrons/cm\(^2\). Filling one two-valley subband of in-plane mass \(0.19m_e\) puts its floor at \(-0.066\) eV relative to \(\mu_c=0\). The oxide band edge at the channel is then at 2.934 eV. The band drops by 0.5 eV up to the trap and by 1.1 eV across the oxide, so

\[
E_0=2.934-0.5-2.9=-0.466\ \text{eV},
\]
\[
\mu_g=2.934-1.1-3.1=-1.266\ \text{eV}.
\]

Subtracting \(kT\ln2=0.018\) eV gives \(E_T=-0.484\) eV. The widths are 0.1 eV times the WKB factor \(\exp(-2\int\kappa\,dz)\), with \(\kappa=\sqrt{2m(U-E)}/\hbar\), \(U\) the local oxide band edge and \(m=0.5m_e\). The channel width vanishes below its subband floor; the gate is metallic.

The integrals give \(R_c=1909\) s\(^{-1}\), nearly all capture, and \(R_g=2143\) s\(^{-1}\), nearly all emission. The Fermi functions are effectively 1 and 0, so (6) applies:

\[
p_s=\frac{1909}{1909+2143}=0.471,\qquad
J=\frac{1909\times2143}{1909+2143}=1.01\times10^3\ \text{s}^{-1}.
\]

The settling time is \(1/(4.05\times10^3\ \text{s}^{-1})=0.247\) ms. The electron flow corresponds to \(1.6\times10^{-16}\) A through this one trap.

**Q.** The trap is closer to the channel. Could I not use the tunnelling factors as weights?

**A.** At \(E_T\) they are \(2.52\times10^{-6}\) for the channel and \(7.83\times10^{-7}\) for the gate. Used as weights they give

\[
\frac{2.52}{2.52+0.783}=0.763,
\]

instead of 0.471. They leave out the vibrational line, the available reservoir states and the spin factor. The total rates contain all of these.

**Q.** Since \(f_c\) is nearly one at 5 MV/cm, perhaps a lower field would bring the trap back to channel equilibrium.

**A.** Not down to 1 MV/cm in this example, where the two Fermi levels still differ by 0.31 eV. If the field were lowered until they met, the trap would be in equilibrium with both. With geometry, barriers, \(\lambda\) and coupling held fixed, the field scan gives:

| Field (MV/cm) | \(f_c\) | \(R_c\) (s\(^{-1}\)) | \(R_g\) (s\(^{-1}\)) | \(p_s\) |
|---:|---:|---:|---:|---:|
| 1 | 0.580 | 0.335 | 3.75 | 0.048 |
| 2 | 0.994 | 3.01 | 22.2 | 0.119 |
| 3 | 1.000 | 31.4 | 116 | 0.214 |
| 4 | 1.000 | 266 | 530 | 0.334 |
| 5 | 1.000 | 1909 | 2143 | 0.471 |
| 6 | 1.000 | 11886 | 7649 | 0.608 |

In every row \(f_g<10^{-5}\). At 1 MV/cm the channel alone would give 0.580, but its weight is only \(0.335/(0.335+3.75)=0.082\). Their product is the occupation, 0.048.

The low-field rows depend on holding the barriers fixed. The channel barrier is measured from the subband floor, which confinement lifts less above the silicon band edge at low field. A triangular-well estimate that keeps 3.0 eV at 5 MV/cm gives 3.10 eV at 1 MV/cm. There \(f_c\) would fall to about 0.03 and \(p_s\) to about 0.005. Neglecting depletion charge also matters at low field. With the barriers again fixed, \(10^{12}\) depletion charges/cm\(^2\) would lower \(f_c\) at 1 MV/cm from 0.580 to 0.39 and \(p_s\) from 0.048 to 0.025. The single-subband assumption is weak at low field too: at 1 MV/cm the triangular-well gaps to the second subband and to the other valleys are only about 0.04 eV. Including both at fixed sheet density and barriers, with no momentum penalty, gives \(f_c=0.33\) and \(p_s=0.064\).

From 1 to 6 MV/cm, \(R_c/R_g\) grows by a factor of about 17. The multiphonon barriers explain part of this. For transfer at the Fermi levels they are \((\lambda+E_0)^2/4\lambda\) for capture from the channel and \((\lambda-E_0+\mu_g)^2/4\lambda\) for emission to the gate. The first falls from 0.505 to 0.252 eV, the second from 0.353 to 0.146 eV. The extra drop of 0.046 eV on the channel side favours capture by \(\exp(0.046/0.02585)\approx6\). The tunnelling factors at the two Fermi levels favour the channel by a further factor of about 4. Together these give about 25, and the rest of the integrals raises the growth of \(c_c/e_g\) to 30. The ratio of total rates grows less because at 1 MV/cm only the fraction \(f_c=0.58\) of \(R_c\) is capture, the rest being emission back into the channel: \(30\times0.58\approx17\). At 1 MV/cm \(\mu_c\) lies 0.01 eV below the subband floor, so the channel barrier and tunnelling factor taken at \(\mu_c\) are only nominal there.

**Q.** Could I still describe the trap by some intermediate Fermi level?

**A.** You can define one by \(\mu_{\rm eff}=E_T+kT\ln[p_s/(1-p_s)]\), but it only restates \(p_s\). At 5 MV/cm it is \(-0.487\) eV. A trap with another depth or relaxation energy generally has other weights and hence another \(\mu_{\rm eff}\). It is not a Fermi level of the oxide.

**Q.** How close is this to a real transistor?

**A.** The thickness and barriers are in the rough range of thin SiO\(_2\) gate stacks, and relaxation energies of order 1 eV and above are reasonable for oxide traps. The field is high, about half a rough breakdown field of 10 MV/cm. Real traps have a spread of positions, levels and relaxation energies, so 0.471 describes this chosen trap and not a device average. A drain bias can also break the assumption that channel electrons share the lattice temperature. With channel electrons at 400 K, the lattice and gate at 300 K and the Fermi levels held fixed, the occupation at 1 MV/cm is 0.106, whereas (4) with the heated total rates and the 300 K Fermi functions gives 0.079.

**Q.** Does heating spoil the 5 MV/cm result equally?

**A.** No. The capture-to-emission ratio for the channel is then wrong by a factor of 1.30, but emission back into the channel is negligible. Both calculations give 0.559. Heating has still raised the occupation from 0.471, by increasing \(R_c\). Holding \(\mu_c\) fixed lets the sheet density rise with electron temperature; if the density, field and barriers are kept instead, the heated occupation is 0.54 here and 0.073 at 1 MV/cm. The weighted form survives here because the contest in (6) needs only the two dominant rates.

**Q.** Which simplifications in the rates matter most?

**A.** At 5 MV/cm, each of the following changes is made separately, with the other inputs held fixed. None of them invalidates (4); they change its inputs.

- Quantum vibrations of 50 meV, with the discrete phonon lines smoothed, multiply \(R_c\) by 3.5 and \(R_g\) by 2.8, giving \(p_s=0.527\). With discrete lines the result is less definite, because one line falls exactly on the channel subband floor: \(p_s\) is 0.49 without that line and 0.55 with it.
- A second channel subband gives 0.522 if the lowest subband floor stays fixed. Adding the other silicon valleys as well, with no penalty for their large in-plane momentum, gives 0.683. The added subbands also hold electrons, however. If the floor is raised to keep the sheet density set by the field, and the oxide band edge, trap level and gate Fermi level rise with it, the two values become 0.501 and 0.572.
- If in-plane energy does not help channel electrons tunnel, \(p_s=0.428\). The gate widths are left unchanged here; the same restriction on the gate would lower \(R_g\) and push \(p_s\) up.
- Doubling the gate coupling gives 0.308.
- Moving the trap by 0.1 nm gives 0.741 if it moves towards the channel and 0.220 if it moves towards the gate. Here the level stays 2.9 eV below the local oxide band edge, so \(E_0\) moves by 0.05 eV and partly opposes the change in tunnelling. With \(E_0\) itself held fixed the values are 0.92 and 0.07.
- Making the trap level 0.1 eV shallower gives 0.056, and making it 0.1 eV deeper gives 0.930. This is the largest effect in the list.
- Neighbouring trapped electrons at \(10^{11}\) cm\(^{-2}\), if smeared into a fixed uniform sheet, would raise the level by 2.5 meV and give 0.454. Real charges are discrete, and at this density the nearest one is usually more than 10 nm away. If the channel and gate screen like metal plates, its potential dies out within a few nanometres. Most traps then stay at 0.471, while the few with a close neighbour can shift much more.

Valence-band exchange is about \(10^{-12}\) of \(R_c\) and can be ignored here. Direct leakage removes a channel electron after roughly 2 ms, far longer than the picosecond scale, roughly, of energy relaxation in silicon. It therefore does not by itself upset the channel's Fermi distribution.

**Q.** What if the trap has another metastable configuration?

**A.** If configurations of the same charge equilibrate rapidly, their states belong in \(Z_0\) or \(Z_1\), and the proof is unchanged. If they do not, one probability \(p\) is insufficient: each configuration needs its own rate equation, and (4) need not hold. Likewise, if electrons and holes in the channel have different Fermi levels, they must be counted as separate reservoirs. With all of them at temperature \(T\), the same algebra gives

\[
p_s=\frac{\sum_rR_rf_r(E_T)}{\sum_rR_r}.
\]

Most of the values quoted here can be followed in the numerical output below.

## Computed results

```
Vibronic model: E_T -0.07507 eV; f_c 0.94803; f_g 0.00790
Vibronic model: mu_c 0.00 eV; mu_g -0.20 eV
Vibronic model: phonons 0.050 and 0.040 eV; shift 3.0
Vibronic model: R_c 0.26422 1/s; R_g 0.14620 1/s
Occupation: master equation 0.613134; theorem 0.613139
Decay rate: master equation 0.410408 1/s; R_c+R_g 0.410413 1/s
Electron flow: master equation 0.088484 1/s; formula 0.088484 1/s
Vibrational damping: fast 10000 1/s; slow 1 1/s
Occupation with slow damping, unequal Fermi levels: 0.567759
Occupation with slow damping, equal Fermi levels: 0.948035
Device: T 300 K; kT 0.02585 eV; oxide 2.2 nm; trap 1.0 nm
Relaxation energy 2.0 eV; trap below oxide band 2.9 eV
Barriers: channel 3.0 eV; gate 3.1 eV
Oxide mass 0.5 m_e; bare coupling width 0.1 eV
Relative permittivity: oxide 3.9; silicon 11.7
Scan columns: field MV/cm, E_T eV, mu_g eV, f_c, f_g, R_c 1/s, R_g 1/s, p
1  -0.0084  -0.3104  0.58012  8.419e-06  3.3459e-01  3.7489e+00  0.04754
2  -0.1339  -0.5560  0.99441  8.116e-08  3.0089e+00  2.2191e+01  0.11873
3  -0.2527  -0.7947  0.99994  7.824e-10  3.1425e+01  1.1559e+02  0.21375
4  -0.3689  -1.0309  1.00000  7.543e-12  2.6595e+02  5.3016e+02  0.33406
5  -0.4839  -1.2659  1.00000  7.271e-14  1.9094e+03  2.1434e+03  0.47113
6  -0.5983  -1.5003  1.00000  7.010e-16  1.1886e+04  7.6486e+03  0.60846
Main case 5 MV/cm: sheet density 1.078e+13 1/cm2
Main case: subband floor -0.0659 eV; E0 -0.4659 eV
Main case channel: capture 1.9094e+03 1/s; emission 1.4201e-05 1/s
Main case gate: capture 1.5586e-10 1/s; emission 2.1434e+03 1/s
Main case: occupation 0.47113; settling time 2.4674e-04 s
Main case: electron flow 1.0098e+03 1/s; current 1.6179e-16 A
Tunnelling factors at E_T: channel 2.518e-06; gate 7.834e-07
Wrong weighting by tunnelling factors alone: p 0.76268
Quantum vibrations, 50 meV: p 0.52723; R_c ratio 3.537; R_g ratio 2.826
Subband gaps: second 0.1157 eV; other valleys 0.1065 eV
With second subband: p 0.52202
With other valleys too, no momentum penalty: p 0.68317
Valence-band exchange relative to R_c: 1.31e-12
In-plane energy not aiding tunnelling: p 0.42845
Gate coupling doubled: p 0.30815
Channel electrons 400 K, 1 MV/cm: true p 0.10560; theorem p 0.07908; rate-ratio error factor 2.489e+00
Channel electrons 400 K, 5 MV/cm: true p 0.55930; theorem p 0.55930; rate-ratio error factor 1.301e+00
Neighbour charge 1e+11 1/cm2: level shift 2.531 meV; p 0.45415
Direct leakage: transparency 1.540e-11; rough escape time 1.737e-03 s
```
